\section*{Why alumina growth per cycle can fall without precursor desorption}

\section*{Counting what stays}

\textbf{Q.} I deposit alumina from trimethylaluminium (TMA) and water. Both pulses are long enough to saturate, yet the growth per cycle falls as I heat the substrate. My explanation has been that TMA sticks less well when hot. Is that the only possibility?

\textbf{A.} No. The surface can offer less chemistry to the TMA pulse even if every aluminium atom that binds stays bound. To see how, we count ligands. TMA is Al(CH$_3$)$_3$, so each aluminium arrives with three methyl groups. Let $a$ be the number of aluminium atoms added by the pulse, $m$ the number of methyls on the surface at its end, and $h$ the number of surface hydroxyls consumed, all per nm$^2$.

I assume three kinds of surface event:
\begin{enumerate}
\item Exchange: TMA reacts with a hydroxyl. One methyl takes the proton and leaves as methane; the aluminium stays with two methyls.
\item Dissociation: TMA opens an Al--O bridge of the oxide. The aluminium binds to oxygen and one methyl moves to a surface aluminium. All three methyls stay.
\item Second exchange: a methyl already on the surface reacts with a remaining hydroxyl and leaves as methane.
\end{enumerate}
Let these happen $x$, $y$ and $z$ times per nm$^2$. Aluminium is added by the first two, so
\begin{equation}
a=x+y .
\end{equation}
The events change the methyl count by $+2$, $+3$ and $-1$, and hydroxyls are consumed by the first and third:
\begin{equation}
m=2x+3y-z,\qquad h=x+z .
\end{equation}
Now subtract the methyls that remain from those that arrived:
\begin{align}
3a-m&=3x+3y-(2x+3y-z)\nonumber\\
&=x+z=h .
\end{align}
Therefore
\begin{equation}
3a=m+h,\qquad a=\frac{m+h}{3}. \label{balance}
\end{equation}
The three unknown event numbers have dropped out. Every methyl that arrived is either still on the surface or has left with a hydroxyl proton.

\textbf{Q.} That is a balance, but it does not yet tell me what limits the pulse.

\textbf{A.} The limit is a second assumption: the pulse ends when methyl groups crowd the surface, at a density $m$ that does not depend on $h$ or on temperature. I also assume that every counted hydroxyl finds a methyl to react with. Then, at fixed $m$,
\begin{equation}
\left(\frac{\partial a}{\partial h}\right)_m=\frac13 . \label{slope}
\end{equation}
Three fewer reactive hydroxyls mean one fewer aluminium. A hydroxyl matters because it removes a methyl and so makes room. One exchange and two second exchanges together add one aluminium, use three hydroxyls, and change the methyl count by $2-1-1=0$. Without those three hydroxyls, that aluminium has no room on the crowded surface.

\textbf{Q.} Must three hydroxyls sit together and hold one aluminium?

\textbf{A.} No. Equation~(\ref{slope}) is an average over the surface. Hydroxyls are lost thermally in pairs,
\begin{equation}
2\,\mathrm{OH}\longrightarrow \mathrm{O}+\mathrm{H_2O},
\end{equation}
where the oxygen stays in the oxide. The smallest loss with whole numbers on both sides is six hydroxyls, which leave as three water molecules and cost two aluminium atoms.

\section*{Where the slope of one third holds}

\textbf{Q.} What happens if there are no hydroxyls at all?

\textbf{A.} Equation~(\ref{balance}) then gives $a=m/3$, not zero. All the aluminium must arrive by dissociation on bridges, keeping its three methyls. This limit needs enough reactive bridges to fill the surface with methyl.

If dissociation is impossible, $y=0$ and $a=x$. Since $h=x+z$ and $z$ cannot be negative, $a\le h$. Inserting the balance gives
\begin{equation}
\frac{m+h}{3}\le h\quad\Longrightarrow\quad m+h\le3h
\quad\Longrightarrow\quad h\ge\frac m2 . \label{bound}
\end{equation}
This is a necessary condition for methyl saturation without dissociation. It is not sufficient: if second exchanges use up hydroxyls early, too few may remain to anchor more TMA.

Take $m=5.0$ nm$^{-2}$ for the crowded surface, so the bound is $h=2.5$ nm$^{-2}$. With $h=1.5$ nm$^{-2}$, no dissociation and no second exchange, each hydroxyl anchors one TMA and $a=1.5$ nm$^{-2}$. The crowded surface would have needed $(5.0+1.5)/3=2.17$ nm$^{-2}$. Only $2\times1.5=3.0$ methyls per nm$^2$ are present, so crowding never sets in. The pulse is now limited by anchoring sites, and losing one hydroxyl costs one aluminium: the slope is 1, not $1/3$.

\textbf{Q.} And if the crowded methyl density itself changes on heating?

\textbf{A.} Then both terms count. Differentiating the balance gives
\begin{equation}
\frac{da}{dT}=\frac13\left(\frac{dm}{dT}+\frac{dh}{dT}\right). \label{total}
\end{equation}
A rise in $m$ could cancel the loss of hydroxyls; a fall in $m$ would add to it. If methyls also leave by a route that uses no hydroxyl, say $q$ per nm$^2$, the balance becomes $3a=m+h+q$. At fixed $m$ such a loss raises $a$, because it too makes room.

\section*{The water pulse}

\textbf{Q.} Does your count still give Al$_2$O$_3$ after the water pulse?

\textbf{A.} It does for a steady cycle, in which the surface returns to its starting state and no carbon or hydrogen is buried. Let $w$ be the net water taken up and $g$ the methane released in the whole cycle, both per nm$^2$. Carbon balance gives $g=3a$. TMA brings nine hydrogens and water two, while methane removes four:
\begin{equation}
9a+2w=4g=12a\quad\Longrightarrow\quad w=\frac{3a}{2}.
\end{equation}
Each water leaves one oxygen, so there are 1.5 oxygens per aluminium, as in Al$_2$O$_3$.

The surface count agrees. First, $m$ water molecules turn $m$ methyls into $m$ hydroxyls. The next TMA pulse must find $h$ hydroxyls. Water that opens an oxide bridge makes two, and condensation removes two, so the difference requires a net $(h-m)/2$ molecules. In total
\begin{equation}
w=m+\frac{h-m}{2}=\frac{m+h}{2}=\frac{3a}{2},
\end{equation}
where the last step uses equation~(\ref{balance}). If $h<m$, the second term is negative and water leaves on balance after the methyls have been replaced.

\section*{Bringing in temperature}

\textbf{Q.} Why should $h$ fall smoothly with temperature instead of vanishing at one threshold?

\textbf{A.} A spread of barriers can do that. Close hydroxyl pairs condense easily; those left behind are farther apart and need more energy. I represent this by a model in which the barrier rises linearly as the density falls:
\begin{equation}
\frac{dh}{dt}=-\nu h\exp\left(-\frac{E_0-bh}{kT}\right). \label{rate}
\end{equation}
Here $h(t)$ is the hydroxyl density during the purge after the water pulse, $\nu$ an attempt rate, $k$ Boltzmann's constant, and $E_0$ and $b$ set the barrier. The law lumps all pair reactions into one rate and neglects water returning from the gas. The density at the end of the purge is the $h$ that TMA consumes.

Write $c=b/kT$ and separate the variables:
\begin{equation}
\frac{e^{-ch}}{h}\,dh=-\nu e^{-E_0/kT}\,dt .
\end{equation}
Integrate from the starting density $h_0$ to $h$ over a purge time $t$. Reversing the limits removes the minus sign, and $u=ch'$ gives
\begin{equation}
\int_{ch}^{ch_0}\frac{e^{-u}}{u}\,du=\nu t\,e^{-E_0/kT}.
\end{equation}
With the exponential integral $E_1(s)=\int_s^\infty e^{-u}u^{-1}du$, this reads
\begin{equation}
E_1\!\left(\frac{bh}{kT}\right)=E_1\!\left(\frac{bh_0}{kT}\right)+\nu t\,e^{-E_0/kT}. \label{full}
\end{equation}

\textbf{Q.} I cannot read a trend from that. Is there a simpler form?

\textbf{A.} Yes, when $s=bh/kT$ is large and the purge has erased the memory of $h_0$. Integration by parts gives
\begin{equation}
E_1(s)=\frac{e^{-s}}{s}-\int_s^\infty\frac{e^{-u}}{u^2}\,du .
\end{equation}
The last integral is smaller than $E_1(s)/s$, because $1/u<1/s$ inside it. For large $s$ we keep the first term, drop $E_1(bh_0/kT)$, and take logarithms:
\begin{equation}
-s-\ln s=\ln(\nu t)-\frac{E_0}{kT}.
\end{equation}
Multiplying by $-kT$ and rearranging,
\begin{equation}
bh=E_0-kTL,\qquad L=\ln\frac{\nu t\,bh}{kT}. \label{simple}
\end{equation}
The barrier that the purge can just overcome is $E_0-bh=kTL$. Heating raises it, so condensation proceeds to a lower density.

For the slope, differentiate $bh+kTL=E_0$ at fixed $t$. Since $L$ contains $\ln h-\ln T$,
\begin{equation}
b\frac{dh}{dT}+kL+kT\left(\frac1h\frac{dh}{dT}-\frac1T\right)=0 ,
\end{equation}
and collecting the terms in $dh/dT$,
\begin{equation}
\frac{dh}{dT}=-\frac{k(L-1)}{b+kT/h}. \label{tslope}
\end{equation}
This is negative for $L>1$. At fixed $m$, the slope of $a$ is one third of it.

\section*{Numbers for a deposition run}

\textbf{Q.} Put in values for a run between 423 and 573 K.

\textbf{A.} I keep $m=5.0$ nm$^{-2}$, a film density $\rho=3.0$ g/cm$^3$, and a purge of 10 s at every temperature. For condensation I choose $h_0=9.0$ nm$^{-2}$, $\nu=10^{13}$ s$^{-1}$, $E_0=2.50$ eV and $b=0.15$ eV\,nm$^2$. The last two are round values chosen to place $h$ in a plausible range; they are not measured barriers.

At 473 K, $kT=0.04076$ eV and $L=35.49$, so equation~(\ref{simple}) gives
\begin{equation}
h\simeq\frac{2.50-0.04076\times35.49}{0.15}=7.02\ \mathrm{nm^{-2}} .
\end{equation}
Because $L$ contains $h$, the equation is solved by numerical root finding. The same method applied to equation~(\ref{full}) gives 7.01 nm$^{-2}$. At 573 K the simple and full values are 5.15 and 5.13 nm$^{-2}$. I use the full values below.

The balance at 473 K gives
\begin{equation}
a=\frac{5.0+7.01}{3}=4.00\ \mathrm{nm^{-2}} .
\end{equation}
One Al$_2$O$_3$ unit holds two aluminium atoms, so the thickness per cycle is
\begin{equation}
d=\frac{aM}{2\rho N_A},
\end{equation}
with $M=101.96$ g/mol and $N_A$ Avogadro's constant. Since 1 nm$^{-2}$ is $10^{14}$ cm$^{-2}$,
\begin{equation}
d=\frac{4.00\times10^{14}\times101.96}{2\times3.0\times6.022\times10^{23}}\ \mathrm{cm}
=0.113\ \mathrm{nm}.
\end{equation}
The same steps at four temperatures give:
\begin{center}
\begin{tabular}{cccc}
$T$ (K) & $h$ (nm$^{-2}$) & $a$ (nm$^{-2}$) & $d$ (nm)\\
423 & 7.97 & 4.32 & 0.122\\
473 & 7.01 & 4.00 & 0.113\\
523 & 6.06 & 3.69 & 0.104\\
573 & 5.13 & 3.38 & 0.095
\end{tabular}
\end{center}
From 473 to 573 K the surface loses 1.88 hydroxyls per nm$^2$ and the cycle loses $1.88/3=0.63$ aluminium per nm$^2$. Thickness falls by 0.018 nm per cycle, or 16\% of its value at 473 K. Hydroxyl density falls by a larger fraction, 27\%, because the fixed $m$ supplies part of the sum $m+h$.

\textbf{Q.} If condensation happens during the purge, should a longer purge lower the growth too?

\textbf{A.} In this model, yes, but slowly. Differentiate $bh+kTL=E_0$ with respect to $\ln t$ at fixed $T$:
\begin{align}
b\frac{dh}{d\ln t}+kT\left(1+\frac1h\frac{dh}{d\ln t}\right)&=0,\nonumber\\
\frac{dh}{d\ln t}&=-\frac{kT}{b+kT/h}.
\end{align}
At 473 K this is $-0.04076/(0.15+0.0058)=-0.26$ nm$^{-2}$ per unit of $\ln t$. A tenfold longer purge adds $\ln10=2.30$ and removes about 0.60 hydroxyls per nm$^2$. Equation~(\ref{full}) gives $h=6.41$ nm$^{-2}$ after 100 s, so $a$ falls from 4.00 to 3.80 nm$^{-2}$, a loss of 5\%.

\section*{Telling the two causes apart}

\textbf{Q.} Desorption could give me the same thickness loss. What would differ?

\textbf{A.} The division of methane between the pulses. The TMA pulse releases one methane per consumed hydroxyl, hence $h$. The water pulse releases one per remaining methyl, hence $m$. The TMA pulse's share is
\begin{equation}
f=\frac{h}{m+h}. \label{share}
\end{equation}
At fixed $m$, losing hydroxyls lowers it, since
\begin{equation}
\frac{\partial f}{\partial h}=\frac{(m+h)-h}{(m+h)^2}=\frac{m}{(m+h)^2}>0 .
\end{equation}
In the example, $f$ falls from $7.01/12.01=0.58$ at 473 K to $5.13/10.13=0.51$ at 573 K.

For comparison, keep $h=7.01$ nm$^{-2}$ and let whole TMA molecules re-form and desorb after the TMA pulse, with no refilling. Each takes away one aluminium and three methyls, so equation~(\ref{balance}) still holds for what remains. To reach the same final $a=3.38$ nm$^{-2}$, the methyl density must be
\begin{equation}
m=3a-h=10.13-7.01=3.12\ \mathrm{nm^{-2}} .
\end{equation}
The share is then $7.01/10.13=0.69$. For the same lost thickness, $f$ falls in one case and rises in the other.

\textbf{Q.} So a rising share would prove desorption?

\textbf{A.} No. A lower crowding limit at fixed $h$ would raise the share in the same way. A falling share with a steady methane yield in the water pulse supports hydroxyl loss, provided that methane comes from these surface reactions alone and both pulses run to completion. Absolute yields say more than their ratio, because they give $h$ and $m$ separately. Desorption is better tested directly, by looking for TMA leaving the surface, and for a matching loss of mass, during the purge after the TMA pulse.

\section*{Set beside a real reactor}

\textbf{Q.} How far should I trust these numbers for my films?

\textbf{A.} Thermal deposition of amorphous alumina from TMA and water typically gives roughly 0.1 nm per cycle in this temperature range, so the example has the right scale. Its temperature slope follows from the chosen $b$, $\nu$ and purge time, while $E_0$ mainly sets the level of $h$. This holds as long as the purge leaves $h$ well below $h_0$: the hydroxyl loss from 473 to 573 K stays between 1.85 and 1.89 nm$^{-2}$ for $E_0$ from 2.3 to 2.7 eV, but shrinks to 1.31 nm$^{-2}$ at 2.9 eV, where little condenses at 473 K. The slope is not a prediction for your reactor. The model also assumes that the water pulse removes every methyl. Toward the low end of this range real surfaces can keep some, and measured growth can then be flat or rise with temperature instead of falling as in the table. Real surfaces need not keep $m$ fixed: a change of 0.5 nm$^{-2}$ shifts $a$ by 0.17 nm$^{-2}$, about 4\% at 473 K. Leaving 5\% of the hydroxyls unreacted there lowers $a$ by 0.12 nm$^{-2}$, or 3\%. Film density can also vary with temperature. Using 3.1 instead of 3.0 g/cm$^3$ at 573 K reduces the thickness from 0.095 to 0.092 nm without changing the aluminium count. These shifts are smaller than the 16\% fall, but together they could alter it noticeably.

\textbf{Q.} Is five methyls per nm$^2$ physically possible, and do they survive the heat?

\textbf{A.} Treat a methyl as a disc of radius $r=0.20$ nm. In a close-packed layer each disc occupies an area $2\sqrt3\,r^2$, so the density is $1/(2\sqrt3\,r^2)=7.2$ nm$^{-2}$. The chosen $m$ is 69\% of that, which leaves room for an irregular layer if the methyls can shift to make space. Discs placed at random and unable to move would stop at about 60\% of close packing, below the chosen $m$.

For survival, suppose that methyls are lost without hydroxyls over a barrier of 2.0 eV with the same $\nu$. The fraction lost in 1 s at 573 K is
\begin{equation}
1-\exp\left[-\nu(1\,\mathrm{s})e^{-2.0\,\mathrm{eV}/kT}\right]
\simeq3\times10^{-5}.
\end{equation}
That is negligible, but the conclusion rests on the assumed barrier; a lower one could open this route.

\textbf{Q.} And if the water pulse does not restore nine hydroxyls per nm$^2$?

\textbf{A.} A modest shortfall hardly matters in the model. Starting from 8.5 instead of 9.0 nm$^{-2}$ at 473 K changes the final $h$ by less than 0.001 nm$^{-2}$, because the easily condensed pairs disappear early in the purge in either case. At 423 K the same change lowers $h$ by 0.02 nm$^{-2}$, still a small effect. If water restores clearly fewer hydroxyls than the purge would otherwise leave, few of them condense and the starting density sets $h$ instead. A longer water pulse can then recover growth if the shorter one had not saturated, whereas in the purge-controlled case it gains almost nothing, if temperature and purge time are unchanged. In the purge-controlled case growth falls on heating while every bound aluminium stays on the surface. In the start-limited case it falls only if the restored density itself drops with temperature, which this model does not describe.

Numerical values quoted here were computed with a short program.
